# Bond shortening that matches rutile and fluorite electrostatic energies in HfO2: a program that tests the result

```python
"""
Result under test: at equal ionic charges, rutile-type HfO2 has the same
electrostatic energy as fluorite-type HfO2 when
    d_rutile / d_fluorite = M_rutile / M_fluorite,
which is about 4.4 percent shortening for M = 4.82 and 5.04.

Symbols: energy per formula unit E = -M Q^2 / d in atomic units;
the ions carry +2Q (Hf) and -Q (O); d is the mean nearest Hf-O distance;
M is the Madelung constant; c/a and u describe the rutile cell.
The repulsion estimate adds B/d^n for each nearest Hf-O bond.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc

BOHR = const.physical_constants["Bohr radius"][0] / const.angstrom
HARTREE = const.physical_constants["Hartree energy in eV"][0]
KT_300 = const.k * 300.0 / const.e


def integer_grid(limits):
    axes = [np.arange(-n, n + 1) for n in limits]
    return np.stack(np.meshgrid(*axes, indexing="ij"), -1).reshape(-1, 3)


def fluorite():
    hf = [[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]]
    ox = [[x, y, z] for x in (.25, .75) for y in (.25, .75)
          for z in (.25, .75)]
    return np.ones(3), np.array(hf + ox), np.array([2.] * 4 + [-1.] * 8)


def rutile(c_over_a, u):
    sites = [[0, 0, 0], [.5, .5, .5], [u, u, 0], [-u, -u, 0],
             [.5 + u, .5 - u, .5], [.5 - u, .5 + u, .5]]
    return (np.array([1., 1., c_over_a]), np.array(sites),
            np.array([2.] * 2 + [-1.] * 4))


def bonds(crystal, coordination):
    """Nearest Hf-O distances, with a check that the shell is separate."""
    cell, sites, charges = crystal
    shifts = integer_grid((2, 2, 2))
    vectors = (sites[charges < 0][:, None] + shifts - sites[0]) * cell
    distances = np.sort(np.linalg.norm(vectors, axis=-1).ravel())
    assert distances[coordination] > 1.3 * distances[coordination - 1]
    return distances[:coordination]


def ewald_energy(crystal, scale=1.0, charge=1.0, width=3.5,
                 n_real=3, n_recip=8):
    """Electrostatic energy per formula unit in atomic units."""
    cell, sites, unit_charges = crystal
    cell = cell * scale
    q = unit_charges * charge
    volume = np.prod(cell)
    alpha = width / volume ** (1 / 3)
    shifts = integer_grid((n_real,) * 3)
    vectors = (sites[:, None, None] - sites[None, :, None] + shifts) * cell
    r = np.linalg.norm(vectors, axis=-1)
    other = r > 1e-9 * scale
    pair = np.where(other, erfc(alpha * r) / np.where(other, r, 1.0), 0.0)
    real = 0.5 * np.sum(q[:, None] * q[None, :] * pair.sum(axis=2))
    k = integer_grid((n_recip,) * 3)
    k = k[np.any(k != 0, axis=1)]
    g2 = np.sum((2 * np.pi * k / cell) ** 2, axis=1)
    structure = np.exp(2j * np.pi * (k @ sites.T)) @ q
    recip = 2 * np.pi / volume * np.sum(
        np.exp(-g2 / (4 * alpha ** 2)) / g2 * np.abs(structure) ** 2)
    own = alpha / np.sqrt(np.pi) * np.sum(q ** 2)
    return (real + recip - own) / np.sum(q > 0)


def faded_energy(crystal, fade, reach=13.0):
    """Direct Coulomb sum, each term multiplied by exp(-fade*r^2)."""
    cell, sites, q = crystal
    shifts = integer_grid(np.ceil(reach / cell).astype(int) + 1)
    energy = 0.0
    for site, qi in zip(sites, q):
        for other_site, qj in zip(sites, q):
            r2 = np.sum(((other_site + shifts - site) * cell) ** 2, axis=1)
            r2 = r2[(r2 > 1e-16) & (r2 < reach ** 2)]
            energy += 0.5 * qi * qj * np.sum(np.exp(-fade * r2)
                                            / np.sqrt(r2))
    return energy / np.sum(q > 0)


# Input constants and the chosen example
M_F, M_R = 5.04, 4.82
D_F = 2.20                   # angstrom, chosen fluorite bond
Q = 2.0                      # formal charges +4 and -2
C_OVER_A, U = 0.644, 0.305   # chosen shape of the rutile test cell
REDUCED = 0.7                # common reduction of all charges
COULOMB = HARTREE * BOHR     # eV angstrom

ratio = M_R / M_F
d_r = ratio * D_F
shortening = 100 * (1 - ratio)
short_min = 100 * (1 - (M_R + .005) / (M_F - .005))
short_max = 100 * (1 - (M_R - .005) / (M_F + .005))
energy_f = -M_F * Q ** 2 * COULOMB / D_F
energy_r_same_d = -M_R * Q ** 2 * COULOMB / D_F
gap = energy_r_same_d - energy_f
charge_ratio = np.sqrt(M_F / M_R)
assert abs(shortening - 4.4) < 0.05      # agreement to the quoted digit

# Madelung constants from the lattices, by two different summations
flu, rut = fluorite(), rutile(C_OVER_A, U)
bond_f, bond_r = bonds(flu, 8), bonds(rut, 6)
mean_f, mean_r = bond_f.mean(), bond_r.mean()
lattice_f = -ewald_energy(flu) * mean_f
lattice_r = -ewald_energy(rut) * mean_r
finer = dict(width=4.5, n_real=4, n_recip=10)
shift_f = abs(-ewald_energy(flu, **finer) * mean_f - lattice_f)
shift_r = abs(-ewald_energy(rut, **finer) * mean_r - lattice_r)
assert max(shift_f, shift_r) < 1e-8
direct_f, direct_r = [
    -(2 * faded_energy(x, .1) - faded_energy(x, .2)) * d
    for x, d in ((flu, mean_f), (rut, mean_r))]
# The remaining extrapolation error is second order in the fading rate.
assert abs(direct_f - lattice_f) < 1e-3
assert abs(direct_r - lattice_r) < 1e-3
assert abs(lattice_f - M_F) < 0.005      # rounding of the input constant
# The rutile constant depends on cell shape, which the input leaves open.
assert abs(lattice_r - M_R) < 0.03

# Matching length from the energies themselves, at two charge scales
scale_f = D_F / BOHR / mean_f
matched = []
for charge in (Q, REDUCED * Q):
    target = ewald_energy(flu, scale_f, charge)
    scale_r = brentq(lambda s: ewald_energy(rut, s, charge) - target,
                     0.7 * scale_f, 1.3 * scale_f)
    matched.append(scale_r * mean_r * BOHR / D_F)
assert abs(matched[0] - direct_r / direct_f) < 5e-4
assert abs(matched[0] - matched[1]) < 1e-9
assert abs(matched[0] - ratio) < 0.006   # same open cell shape as above
lattice_energy_f = ewald_energy(flu, scale_f, Q) * HARTREE
assert abs(lattice_energy_f / energy_f - 1) < 0.001
same_d_scale = D_F / BOHR / mean_r
raised = ewald_energy(rut, same_d_scale, Q * charge_ratio) * HARTREE
assert abs(raised / lattice_energy_f - 1) < 0.006

# Other rutile shapes with six equal bonds
shape_results = []
for shape in (0.60, 0.644, 0.68):
    u_equal = 0.25 + shape ** 2 / 8
    crystal = rutile(shape, u_equal)
    lengths = bonds(crystal, 6)
    assert np.ptp(lengths) < 1e-12
    constant = -ewald_energy(crystal) * lengths.mean()
    assert constant < lattice_f
    shape_results.append((shape, u_equal, constant,
                          100 * (1 - constant / lattice_f)))

# Volumes per formula unit
volume_f = 16 * D_F ** 3 / (3 * np.sqrt(3))
assert abs(volume_f - (D_F / mean_f) ** 3 / 4) < 1e-10
a_r = d_r / mean_r
volume_r = C_OVER_A * a_r ** 3 / 2
assert volume_r > volume_f

# Short-range repulsion: the same B/d^n for every nearest bond
bond_factor = 6 * M_F / (8 * M_R)
n_cross = 1 + np.log(bond_factor) / np.log(ratio)
strength = Q ** 2 * COULOMB


def repulsion_result(n):
    b = strength * M_F * D_F ** (n - 1) / (8 * n)

    def minimum(m, coordination):
        fit = minimize_scalar(
            lambda d: -strength * m / d + coordination * b / d ** n,
            bounds=(0.75 * D_F, 1.25 * D_F), method="bounded",
            options={"xatol": 1e-10})
        return fit.x, fit.fun

    df, ef = minimum(M_F, 8)
    dr, er = minimum(M_R, 6)
    assert abs(df - D_F) < 1e-5
    assert abs(dr / df - bond_factor ** (1 / (n - 1))) < 1e-5
    assert abs(ef + (1 - 1 / n) * strength * M_F / df) < 1e-4
    assert abs(er + (1 - 1 / n) * strength * M_R / dr) < 1e-4
    return dr, er - ef


soft, hard = repulsion_result(6), repulsion_result(8)
cross = repulsion_result(n_cross)
assert soft[1] < 0 < hard[1]
assert abs(cross[1]) < 1e-5
assert abs(cross[0] - d_r) < 1e-5


def show(label, value, digits=3, unit=""):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Input Madelung constant, fluorite", M_F, 2)
show("Input Madelung constant, rutile", M_R, 2)
show("Chosen fluorite bond", D_F, 2, "angstrom")
show("Charge factor Q", Q, 0, "e")
show("Coulomb constant e^2/(4 pi eps0)", COULOMB, 4, "eV angstrom")
show("Matching bond ratio, rutile/fluorite", ratio, 4)
show("Required shortening", shortening, 2, "percent")
show("Shortening, lower rounding limit", short_min, 2, "percent")
show("Shortening, upper rounding limit", short_max, 2, "percent")
show("Matching rutile bond", d_r, 3, "angstrom")
show("Matching rutile bond, converted", d_r / BOHR, 3, "bohr")
show("Decrease in bond length", D_F - d_r, 3, "angstrom")
show("Common electrostatic energy", energy_f, 2, "eV per formula unit")
show("Common energy, converted", energy_f / HARTREE, 3, "hartree")
show("Rutile energy at fluorite bond", energy_r_same_d, 2, "eV")
show("Gap at equal bond length", gap, 2, "eV per formula unit")
show("Reduced charge / formal charge", REDUCED, 1)
show("Gap with reduced charges", gap * REDUCED ** 2, 2, "eV")
show("Charge increase that closes gap", 100 * (charge_ratio - 1), 2,
     "percent")
show("Rutile test cell c/a", C_OVER_A, 3)
show("Rutile test cell u", U, 3)
show("Rutile shortest bond / a", bond_r.min(), 4)
show("Rutile longest bond / a", bond_r.max(), 4)
show("Rutile mean bond / a", mean_r, 4)
show("Ewald M, fluorite", lattice_f, 4)
show("Direct-sum M, fluorite", direct_f, 4)
show("Ewald M, rutile, mean bond", lattice_r, 4)
show("Direct-sum M, rutile, mean bond", direct_r, 4)
show("Ewald M, rutile, shortest bond",
     lattice_r * bond_r.min() / mean_r, 4)
print(f"Largest Ewald convergence shift in M: {max(shift_f, shift_r):.1e}")
show("Shortening from lattice energies", 100 * (1 - matched[0]), 2,
     "percent")
for shape, u_equal, constant, percent in shape_results:
    print(f"Equal-bond rutile c/a={shape:.3f}, u={u_equal:.4f}: "
          f"M={constant:.4f}, shortening={percent:.2f} percent")
show("Fluorite volume per formula unit", volume_f, 2, "angstrom^3")
show("Rutile lattice length a at matching", a_r, 3, "angstrom")
show("Rutile volume at matching", volume_r, 2, "angstrom^3")
show("Rutile volume excess", 100 * (volume_r / volume_f - 1), 1, "percent")
show("Repulsion crossing exponent n", n_cross, 2)
for n, result in ((6, soft), (8, hard)):
    show(f"Rutile equilibrium bond, n={n}", result[0], 3, "angstrom")
    show(f"Equilibrium shortening, n={n}", 100 * (1 - result[0] / D_F), 2,
         "percent")
    show(f"Total energy, rutile minus fluorite, n={n}", result[1], 2, "eV")
show("Thermal energy kT at 300 K", KT_300, 4, "eV")
print("all good")
```

It prints:

```
Input Madelung constant, fluorite: 5.04
Input Madelung constant, rutile: 4.82
Chosen fluorite bond: 2.20 angstrom
Charge factor Q: 2 e
Coulomb constant e^2/(4 pi eps0): 14.3996 eV angstrom
Matching bond ratio, rutile/fluorite: 0.9563
Required shortening: 4.37 percent
Shortening, lower rounding limit: 4.17 percent
Shortening, upper rounding limit: 4.56 percent
Matching rutile bond: 2.104 angstrom
Matching rutile bond, converted: 3.976 bohr
Decrease in bond length: 0.096 angstrom
Common electrostatic energy: -131.95 eV per formula unit
Common energy, converted: -4.849 hartree
Rutile energy at fluorite bond: -126.19 eV
Gap at equal bond length: 5.76 eV per formula unit
Reduced charge / formal charge: 0.7
Gap with reduced charges: 2.82 eV
Charge increase that closes gap: 2.26 percent
Rutile test cell c/a: 0.644
Rutile test cell u: 0.305
Rutile shortest bond / a: 0.4240
Rutile longest bond / a: 0.4313
Rutile mean bond / a: 0.4264
Ewald M, fluorite: 5.0388
Direct-sum M, fluorite: 5.0389
Ewald M, rutile, mean bond: 4.8020
Direct-sum M, rutile, mean bond: 4.8022
Ewald M, rutile, shortest bond: 4.7743
Largest Ewald convergence shift in M: 8.9e-16
Shortening from lattice energies: 4.70 percent
Equal-bond rutile c/a=0.600, u=0.2950: M=4.7725, shortening=5.28 percent
Equal-bond rutile c/a=0.644, u=0.3018: M=4.7999, shortening=4.74 percent
Equal-bond rutile c/a=0.680, u=0.3078: M=4.8114, shortening=4.51 percent
Fluorite volume per formula unit: 32.79 angstrom^3
Rutile lattice length a at matching: 4.934 angstrom
Rutile volume at matching: 38.68 angstrom^3
Rutile volume excess: 18.0 percent
Repulsion crossing exponent n: 6.45
Rutile equilibrium bond, n=6: 2.096 angstrom
Equilibrium shortening, n=6: 4.74 percent
Total energy, rutile minus fluorite, n=6: -0.44 eV
Rutile equilibrium bond, n=8: 2.125 angstrom
Equilibrium shortening, n=8: 3.41 percent
Total energy, rutile minus fluorite, n=8: 1.14 eV
Thermal energy kT at 300 K: 0.0259 eV
all good
```
